# Uniaxial-stress shift of the VO2 metal–insulator transition: a program that tests the result

```python
# Result under test: the equilibrium transition temperature T of VO2 under
# uniaxial stress sigma (tension positive, along the rutile c axis) obeys
#     dT/dsigma = -T * (strain_R - strain_M1) / L,
# about +14 K/GPa for a strain jump of -0.01, L = 240 MJ/m^3, T = 340 K.
# M1: insulating phase, R: metallic phase, M2: a second insulating phase.
# L: latent heat absorbed on heating from M1 to R, per reference volume.
# Internal units: stress in MPa, energy density in MJ/m^3 (equal), T in K.
# Moduli, heat capacities, expansions and M2 data are rough assumed values.
from collections import namedtuple
import numpy as np
from scipy.integrate import solve_ivp
from scipy.optimize import brentq, minimize_scalar

T0 = 340.0
LATENT = 240.0
STRAIN_JUMP = -0.01
MODULUS = 140.0e3
LOAD = -500.0
BIAS_T = 336.0
ROOM_T = 300.0
LOOP_WIDTH = 10.0

# strain0: stress-free strain at T0; heat0: enthalpy above M1 at T0
Phase = namedtuple("Phase", "strain0 heat0 modulus heat_cap expansion")
M1 = Phase(0.0, 0.0, MODULUS, 3.0, 0.0)
R = Phase(STRAIN_JUMP, LATENT, MODULUS, 3.0, 0.0)
M2 = Phase(0.007, 60.0, MODULUS, 3.0, 0.0)


def helmholtz(strain, temp, phase):
    thermal = phase.heat0 * (1 - temp / T0)
    thermal += phase.heat_cap * (temp - T0 - temp * np.log(temp / T0))
    free_strain = phase.strain0 + phase.expansion * (temp - T0)
    return thermal + 0.5 * phase.modulus * (strain - free_strain) ** 2


def relax(temp, stress, phase):
    """Minimise f - stress*strain; return (Gibbs energy, strain)."""
    best = minimize_scalar(
        lambda e: helmholtz(e, temp, phase) - stress * e,
        bracket=(-0.05, 0.05))
    return best.fun, best.x


def gibbs(temp, stress, phase):
    return relax(temp, stress, phase)[0]


def transition(stress, low, high):
    return brentq(lambda t: gibbs(t, stress, high) - gibbs(t, stress, low),
                  250.0, 450.0, xtol=1e-10)


def numeric_slope(stress, low, high, step=10.0):
    return (transition(stress + step, low, high)
            - transition(stress - step, low, high)) / (2 * step)


def numeric_latent(temp, stress, low, high, step=0.1):
    """Latent heat from the jump in entropy, s = -dg/dT."""
    def entropy(phase):
        return -(gibbs(temp + step, stress, phase)
                 - gibbs(temp - step, stress, phase)) / (2 * step)
    return temp * (entropy(high) - entropy(low))


# Slope at zero stress, from root search and from the derived formula
slope = -T0 * STRAIN_JUMP / LATENT
slope_num = numeric_slope(0.0, M1, R)
assert abs(slope_num / slope - 1) < 1e-5
assert abs(numeric_latent(T0, 0.0, M1, R) / LATENT - 1) < 1e-5

# A metal longer than the insulator must reverse the sign
longer_metal = R._replace(strain0=-STRAIN_JUMP)
assert abs(numeric_slope(0.0, M1, longer_metal) / slope + 1) < 1e-5

# Finite compression, and switching at fixed temperature
shift = slope * LOAD
T_loaded = transition(LOAD, M1, R)
assert abs(T_loaded - (T0 + shift)) < 1e-5
work = STRAIN_JUMP * LOAD
assert abs(work / LATENT - (T0 - T_loaded) / T0) < 1e-7
gap_free = gibbs(BIAS_T, 0.0, R) - gibbs(BIAS_T, 0.0, M1)
gap_loaded = gibbs(BIAS_T, LOAD, R) - gibbs(BIAS_T, LOAD, M1)
assert gap_free > 0 > gap_loaded
stress_room = (ROOM_T - T0) / slope
assert abs(transition(stress_room, M1, R) - ROOM_T) < 1e-5

# Unequal phase properties: test the differential law at the loaded point
R_mod = R._replace(modulus=155.0e3)
R_cap = R._replace(heat_cap=3.2)
R_exp = R._replace(expansion=1.0e-5)
R_all = R._replace(modulus=155.0e3, heat_cap=3.2, expansion=1.0e-5)
T_all = transition(LOAD, M1, R_all)
jump_all = relax(T_all, LOAD, R_all)[1] - relax(T_all, LOAD, M1)[1]
latent_all = numeric_latent(T_all, LOAD, M1, R_all)
slope_all = numeric_slope(LOAD, M1, R_all)
assert abs(slope_all / (-T_all * jump_all / latent_all) - 1) < 1e-4
corrections = [transition(LOAD, M1, p) - T_loaded
               for p in (R_mod, R_cap, R_exp, R_all)]
assert abs(corrections[3]) < 0.05 * abs(shift)

# Constant latent heat instead of constant entropy jump
T_const_L = T0 * np.exp(-STRAIN_JUMP * LOAD / LATENT)
path = solve_ivp(lambda s, t: -t * STRAIN_JUMP / LATENT, (0.0, LOAD),
                 [T0], rtol=1e-10, atol=1e-10)
assert path.success and abs(path.y[0, -1] - T_const_L) < 1e-6


# Fixed length: minimise a series mixture over metal fraction and strains
def mixture_energy(fraction, temp, total_strain):
    def energy(strain_m1):
        strain_r = (total_strain - (1 - fraction) * strain_m1) / fraction
        return ((1 - fraction) * helmholtz(strain_m1, temp, M1)
                + fraction * helmholtz(strain_r, temp, R))
    return minimize_scalar(energy, bracket=(-0.05, 0.05)).fun


stress_change = -MODULUS * STRAIN_JUMP
spread = slope * stress_change
for wanted in (0.25, 0.75):
    temp = T_loaded + wanted * spread
    found = minimize_scalar(
        lambda x: mixture_energy(x, temp, LOAD / MODULUS),
        bounds=(0.001, 0.999), method="bounded", options={"xatol": 1e-8}).x
    assert abs(found - wanted) < 1e-4

# M2 in tension and in compression, with the triple point at zero stress
T_m1_m2 = transition(-LOAD, M1, M2)
T_m2_r = transition(-LOAD, M2, R)
T_direct = transition(-LOAD, M1, R)
assert T_m1_m2 < T_direct < T_m2_r
assert gibbs(T_direct, -LOAD, M2) < gibbs(T_direct, -LOAD, M1)
m2_excess = gibbs(T_loaded, LOAD, M2) - gibbs(T_loaded, LOAD, M1)
assert m2_excess > 0

half_loop_stress = 0.5 * LOOP_WIDTH / slope

print(f"Zero-stress transition temperature: {T0:.0f} K")
print(f"Latent heat: {LATENT:.0f} MJ/m^3")
print(f"Strain jump, R minus M1: {100 * STRAIN_JUMP:.1f} %")
print(f"Entropy jump: {LATENT / T0:.4f} MJ/(m^3 K)")
print(f"Slope from formula: {slope:.6f} K/MPa")
print(f"Slope from formula: {1000 * slope:.2f} K/GPa")
print(f"Slope from free-energy root search: {1000 * slope_num:.2f} K/GPa")
print(f"Applied stress: {LOAD / 1000:.2f} GPa")
print(f"Transition shift: {shift:.2f} K")
print(f"Loaded transition temperature: {T_loaded:.2f} K")
print(f"Transformation work: {work:.2f} MJ/m^3")
print(f"Work / latent heat: {100 * work / LATENT:.2f} %")
print(f"Bias temperature: {BIAS_T:.0f} K")
print(f"g_R - g_M1 at bias, no load: {gap_free:.2f} MJ/m^3")
print(f"g_R - g_M1 at bias, loaded: {gap_loaded:.2f} MJ/m^3")
print(f"Stress for transition at {ROOM_T:.0f} K: {stress_room/1000:.2f} GPa")
print(f"Assumed modulus of M1: {M1.modulus / 1000:.0f} GPa")
print(f"Elastic strain under load: {100 * LOAD / MODULUS:.2f} %")
print(f"Assumed modulus of R in mismatch test: {R_mod.modulus/1000:.0f} GPa")
print(f"Assumed heat capacity of M1: {M1.heat_cap:.1f} MJ/(m^3 K)")
print(f"Assumed heat capacity of R: {R_cap.heat_cap:.1f} MJ/(m^3 K)")
print(f"Assumed expansion difference: {R_exp.expansion:.1e} 1/K")
for name, value in zip(("modulus", "heat capacity", "expansion",
                        "all three"), corrections):
    print(f"Change of loaded T from {name}: {value:+.3f} K")
print(f"Slope at load with all three: {1000 * slope_all:.2f} K/GPa")
print(f"Change of loaded T if L is constant: {T_const_L-T_loaded:+.3f} K")
print(f"Fixed length: stress change M1 to R: {stress_change/1000:+.2f} GPa")
print(f"Fixed length: spread without second insulator: {spread:.1f} K")
print(f"Assumed full hysteresis width: {LOOP_WIDTH:.0f} K")
print(f"Stress shifting T by half width: {half_loop_stress/1000:.2f} GPa")
print(f"Assumed strain of M2 relative to M1: {100 * M2.strain0:.1f} %")
print(f"Assumed latent heat M1 to M2: {M2.heat0:.0f} MJ/m^3")
print(f"Tension for M2 test: {-LOAD / 1000:.2f} GPa")
print(f"M1 to M2 in tension: {T_m1_m2:.1f} K")
print(f"M2 to R in tension: {T_m2_r:.1f} K")
print(f"Direct M1-R line in tension: {T_direct:.1f} K")
print(f"M2 above M1 at loaded transition: {m2_excess:.2f} MJ/m^3")
print("ALL CHECKS PASSED")
```

Output:

```
Zero-stress transition temperature: 340 K
Latent heat: 240 MJ/m^3
Strain jump, R minus M1: -1.0 %
Entropy jump: 0.7059 MJ/(m^3 K)
Slope from formula: 0.014167 K/MPa
Slope from formula: 14.17 K/GPa
Slope from free-energy root search: 14.17 K/GPa
Applied stress: -0.50 GPa
Transition shift: -7.08 K
Loaded transition temperature: 332.92 K
Transformation work: 5.00 MJ/m^3
Work / latent heat: 2.08 %
Bias temperature: 336 K
g_R - g_M1 at bias, no load: 2.82 MJ/m^3
g_R - g_M1 at bias, loaded: -2.18 MJ/m^3
Stress for transition at 300 K: -2.82 GPa
Assumed modulus of M1: 140 GPa
Elastic strain under load: -0.36 %
Assumed modulus of R in mismatch test: 155 GPa
Assumed heat capacity of M1: 3.0 MJ/(m^3 K)
Assumed heat capacity of R: 3.2 MJ/(m^3 K)
Assumed expansion difference: 1.0e-05 1/K
Change of loaded T from modulus: +0.122 K
Change of loaded T from heat capacity: -0.021 K
Change of loaded T from expansion: -0.051 K
Change of loaded T from all three: +0.052 K
Slope at load with all three: 13.96 K/GPa
Change of loaded T if L is constant: +0.073 K
Fixed length: stress change M1 to R: +1.40 GPa
Fixed length: spread without second insulator: 19.8 K
Assumed full hysteresis width: 10 K
Stress shifting T by half width: 0.35 GPa
Assumed strain of M2 relative to M1: 0.7 %
Assumed latent heat M1 to M2: 60 MJ/m^3
Tension for M2 test: 0.50 GPa
M1 to M2 in tension: 320.2 K
M2 to R in tension: 356.1 K
Direct M1-R line in tension: 347.1 K
M2 above M1 at loaded transition: 4.75 MJ/m^3
ALL CHECKS PASSED
```
